# Locating the onset of self-pulsation in a silicon microring

A silicon microring driven by a steady laser can stop transmitting steady light. In a model with optical amplitude, free carriers and temperature, its steady state first loses stability to oscillation where

\[
H=c_1c_2c_3-c_3^2-c_1^2c_4=0,\qquad c_1,c_3,c_4>0,\qquad \Omega^2=\frac{c_3}{c_1}. \tag{1}
\]

Here \(c_1,\dots,c_4\) are the coefficients of \(\det(\lambda-J)=\lambda^4+c_1\lambda^3+c_2\lambda^2+c_3\lambda+c_4\), \(J\) is the real Jacobian at the steady state, and \(\Omega\) is the angular frequency at onset. The growth rate must also change sign there, not merely touch zero. For the ring treated below, onset lies at 0.269 mW and 10.4 MHz.

## The equations of the ring

Let the field be \(a(t)e^{i\omega_Lt}\), with \(\omega_L\) the laser frequency and \(|a|^2=U\) the stored energy. One travelling mode fills a core of volume \(V\) with uniform intensity \(I=v_gU/V\), where \(v_g=c/n_g\). The other variables are the density \(N\) of electron-hole pairs and the temperature rise \(T\).

**Resonance shift.** The round-trip phase \(n(\omega)\omega L/c\) stays at a fixed multiple of \(2\pi\). If the index changes by \(\delta n\), then

\[
\Big(n+\omega\frac{dn}{d\omega}\Big)\delta\omega+\omega\,\delta n=0
\quad\Rightarrow\quad \delta\omega=-\frac{\omega}{n_g}\,\delta n .
\]

Carriers lower the index by \(\sigma N\), which is a blue shift \(k_NN\) with \(k_N=\omega\sigma/n_g\). Heat raises it, which is a red shift \(k_TT\) with \(k_T=(\omega/n_g)\,dn/dT\). The index change of the mode is taken equal to that of silicon.

**Two-photon absorption.** From \(dI/dz=-\beta I^2\) and \(dz=v_gdt\), the energy obeys \(dU/dt=-bU^2\) with \(b=\beta v_g^2/V\). Each pair costs two photons, so the density grows at the rate \(gU^2\) with \(g=b/(2\hbar\omega V)\).

**Carrier absorption and heat.** Carriers with absorption cross-section \(\sigma_a\) add a loss rate \(fN\), \(f=v_g\sigma_a\). Absorbed power heats the core at the rate \(h=1/(\rho c_pV)\) per unit energy. The heat is taken to appear at once.

With \(P\) the power in the bus waveguide, \(\kappa\) the energy loss rate into it, \(\gamma_0\) the cold loss rate (including \(\kappa\)) and \(\gamma_a\) the linear absorption rate,

\[
\begin{aligned}
\dot a&=(i\Delta-\Gamma/2)\,a+\sqrt{\kappa P},\\
\dot N&=gU^2-N/\tau_N,\\
\dot T&=h(\gamma_a+bU+fN)U-T/\tau_T,\\
\Delta&=\delta_0+k_NN-k_TT,\qquad \Gamma=\gamma_0+bU+fN .
\end{aligned}\tag{2}
\]

\(\Delta\) is the hot resonance frequency minus the laser frequency, and \(\delta_0\) is its cold value. Negative \(\Delta\) means that the laser is on the blue side of the hot resonance.

The factor \(\sqrt\kappa\) follows from power balance. The transmitted amplitude is \(\sqrt P-\sqrt\kappa\,a\), so the missing power is \(2\sqrt{\kappa P}\,\mathrm{Re}\,a-\kappa U\). The first line of (2) gives \(\dot U=-\Gamma U+2\sqrt{\kappa P}\,\mathrm{Re}\,a\). In a steady state the missing power is therefore \((\Gamma-\kappa)U\), which is the power scattered and absorbed in the ring.

## Steady states without a root search

At given \(P\) the steady equations are nonlinear. At given \(U\) they are explicit:

\[
N=\tau_NgU^2,\quad T=\tau_Th(\gamma_a+bU+fN)U,\quad
P=\frac{U}{\kappa}\Big(\Delta^2+\frac{\Gamma^2}{4}\Big),\quad
a=\frac{\sqrt{\kappa P}}{\Gamma/2-i\Delta}. \tag{3}
\]

The third relation is the squared modulus of the fourth. Marching in \(U\) follows the whole curve, even where several energies belong to one power.

The example is a ring of radius 10 µm with a 450 nm by 220 nm core near 1550 nm. Its group index is 4.2, and its intrinsic and coupling quality factors are each \(10^5\). The other inputs are \(\beta=0.8\) cm/GW, \(\sigma=6\times10^{-21}\) cm³, \(\sigma_a=1.45\times10^{-17}\) cm², \(dn/dT=1.8\times10^{-4}\) K⁻¹, \(\rho c_p=1.63\) J/(cm³ K), \(\tau_N=5\) ns and \(\tau_T=100\) ns. One fifth of the intrinsic loss is absorption. The laser sits 10 pm to the red of the cold resonance.

With time in ns, energy in fJ, power in µW and density in \(10^{16}\) cm⁻³, the coefficients are \(\delta_0=7.840\), \(k_N=17.361\), \(k_T=52.083\), \(\kappa=12.153\), \(\gamma_0=24.305\), \(\gamma_a=2.431\), \(b=6.553\times10^{-3}\), \(f=1.035\), \(g=4.110\times10^{-4}\) and \(h=9.863\times10^{-5}\).

Take \(U=15.334\) fJ, which will prove to be the onset:

\[
\begin{aligned}
N&=5(4.110\times10^{-4})(15.334)^2=0.483,\\
T&=100(9.863\times10^{-5})(2.431+0.100+0.500)(15.334)=0.458\ \text{K},\\
\Delta&=7.840+8.389-23.876=-7.65\ \text{rad/ns},\\
P&=15.334\,(58.5+155.1)/12.153=269\ \text{µW}.
\end{aligned}
\]

The last line uses \(\Gamma=24.906\) ns⁻¹. The laser began on the red side of the resonance, and heating has pulled the resonance past it.

## A two-variable ring by hand

The field relaxes at about \(\Gamma/2\approx12\) ns⁻¹, far faster than the carriers (0.2 ns⁻¹) or the heat (0.01 ns⁻¹). As a first approximation, let it follow them instantly, so that \(U(\Delta^2+\Gamma^2/4)=\kappa P\) holds at each moment. At fixed \(P\), small changes obey

\[
\Big(\Delta^2+\frac{\Gamma^2}{4}\Big)dU+U\Big[2\Delta(k_NdN-k_TdT)+\frac{\Gamma}{2}(b\,dU+f\,dN)\Big]=0 .
\]

Collecting \(dU\), with \(Z=\Delta^2+\Gamma^2/4+bU\Gamma/2\), gives the two responses

\[
U_N=-\frac{U(2\Delta k_N+\Gamma f/2)}{Z},\qquad U_T=\frac{2U\Delta k_T}{Z}. \tag{4}
\]

For the state above, \(Z=58.5+155.1+1.3=214.8\). Then \(U_N=15.334\,(265.5-12.9)/214.8=18.0\) and \(U_T=-15.334\,(796.5)/214.8=-56.9\). More carriers raise the energy, because their blue shift brings the resonance towards the laser. More heat lowers it.

Put \(q=\gamma_a+2bU+fN=3.132\), the derivative of \((\gamma_a+bU+fN)U\) with respect to \(U\). The Jacobian of the two slow equations is

\[
\begin{pmatrix}2gUU_N-1/\tau_N & 2gUU_T\\ h(fU+qU_N)& hqU_T-1/\tau_T\end{pmatrix}
=\begin{pmatrix}0.0273&-0.717\\0.00714&-0.0276\end{pmatrix}.
\]

The eigenvalues of a 2×2 matrix obey \(\lambda^2-t\lambda+d=0\), with trace \(t\) and determinant \(d\). Here \(t=-0.0003\), almost zero, and \(d=-0.00075+0.00511=0.00436\). The roots are therefore close to \(\pm i\sqrt d=\pm0.066\,i\) ns⁻¹, or 10.5 MHz. The carriers alone would run away at 0.0273 ns⁻¹, and the heat damps at 0.0276 ns⁻¹. When the first rate overtakes the second, the ring oscillates.

### What sets threshold and frequency

Define the carrier gain \(G=2gUU_N\tau_N=2NU_N/U\) and the thermal feedback \(L=-\tau_ThqU_T\). The condition \(t=0\) reads \((G-1)/\tau_N=(1+L)/\tau_T\), or

\[
G=1+\frac{\tau_N}{\tau_T}(1+L). \tag{5}
\]

In the example \(G=1.14\) and \(L=1.76\), and the right side is \(1+0.05\times2.76=1.14\).

For the determinant, the diagonal product is \(-(G-1)(1+L)/(\tau_N\tau_T)\). Minus the off-diagonal product is \((GL+2fNL/q)/(\tau_N\tau_T)\), where \(gU^2=N/\tau_N\) was used in the second term. Their sum is

\[
d=\frac{1+L-G+2fNL/q}{\tau_N\tau_T}. \tag{6}
\]

The numerator is 2.18, so \(\Omega\approx\sqrt{2.18/500}=0.066\) ns⁻¹. The pulsation frequency thus follows the geometric mean of the carrier and thermal rates, times a factor set by the feedback.

In the limit \(\tau_T\to\infty\) at fixed thermal resistance (fixed \(\tau_Th\)), the steady curve and \(L\) do not change. The threshold falls to \(G=1\) and the frequency goes to zero as \(\tau_T^{-1/2}\), provided the numerator of (6) stays positive. In the full model, going from 100 to 200 ns in this way lowers the onset power by 4.5%.

A necessary condition follows for \(\Delta<0\). Then \(U_T<0\), so the thermal diagonal entry is negative and \(t=0\) requires \(G>1\). Inserting (4) gives

\[
4|\Delta|k_NN>Z+\Gamma fN>\Delta^2+\Gamma^2/4\ge|\Delta|\Gamma
\quad\Rightarrow\quad k_NN>\Gamma/4 . \tag{7}
\]

The last step before the arrow is \((|\Delta|-\Gamma/2)^2\ge0\). Carriers must shift the resonance by more than a quarter of its linewidth. In the example the shift is 8.39 rad/ns, against a bound of 6.23.

Both index shifts are needed here. With either one set to zero and the rest held fixed, all eigenvalues of the full Jacobian had negative real parts at 80 energies between 0.5 and 40 fJ.

## The full Jacobian

Now restore the field, \(a=X+iY\). Its equations are \(\dot X=-\Gamma X/2-\Delta Y+\sqrt{\kappa P}\) and \(\dot Y=\Delta X-\Gamma Y/2\). Since \(\partial U/\partial X=2X\), the loss changes by \(\partial\Gamma/\partial X=2bX\), and likewise for \(Y\). In the order \((X,Y,N,T)\),

\[
J=\begin{pmatrix}
-\frac{\Gamma}{2}-bX^2&-\Delta-bXY&-\frac{fX}{2}-k_NY&k_TY\\
\Delta-bXY&-\frac{\Gamma}{2}-bY^2&k_NX-\frac{fY}{2}&-k_TX\\
4gUX&4gUY&-1/\tau_N&0\\
2hqX&2hqY&hfU&-1/\tau_T
\end{pmatrix}. \tag{8}
\]

Real variables are used because \(U=aa^*\) has no complex derivative with respect to \(a\) alone.

The coefficients follow from the traces \(s_k=\mathrm{tr}\,J^k\). For \(p(\lambda)=\det(\lambda-J)\), the expansion \(p'/p=\sum_i1/(\lambda-\lambda_i)=4/\lambda+\sum_ks_k/\lambda^{k+1}\) holds at large \(\lambda\). Multiply by \(p\) and compare powers. This gives \((4-k)c_k=4c_k+\sum_{j=1}^ks_jc_{k-j}\), so

\[
c_k=-\frac1k\sum_{j=1}^{k}s_jc_{k-j},\qquad c_0=1 .
\]

### Why condition (1) finds the crossing

Insert \(\lambda=i\Omega\) with \(\Omega\ne0\):

\[
\Omega^4-c_2\Omega^2+c_4+i\Omega(c_3-c_1\Omega^2)=0 .
\]

The imaginary part gives \(\Omega^2=c_3/c_1\). The real part, multiplied by \(-c_1^2\), gives \(H=0\). Conversely, if (1) holds, the polynomial factorizes as

\[
(\lambda^2+\Omega^2)\,(\lambda^2+c_1\lambda+c_4/\Omega^2).
\]

The second factor has positive coefficients, so its two roots are damped. The crossing pair is then the one that decides stability.

The sign of \(H\) is read from a general factorization \((\lambda^2+p\lambda+Q)(\lambda^2+r\lambda+S)\). Here \(c_1=p+r\), \(c_2=Q+S+pr\), \(c_3=pS+rQ\) and \(c_4=QS\), so \(c_1c_2-c_3=pQ+rS+pr\,c_1\). Then

\[
H=(pS+rQ)(pQ+rS)-(p+r)^2QS+pr\,c_1c_3
=pr\big[(Q-S)^2+c_1c_3\big]. \tag{9}
\]

Let \(p>0\) belong to the fast field pair and \(r=-t\) to the slow pair. Near onset the bracket is positive, so \(H\) goes from positive to negative as \(t\) goes from negative to positive.

The coefficient \(c_4=\det J\) guards against a different event. Along the steady curve \(J\,dx/dU+(\partial F/\partial P)\,dP/dU=0\), where \(F\) is the right side of (2). At a fold \(dP/dU=0\), so \(J\) has a null vector and \(c_4=0\). That is a jump between steady states, not an oscillation.

## The algorithm

1. March in \(U\). At each point compute the state from (3), then \(J\), \(c_k\) and \(H\). Record any sign change of \(c_4\).
2. When \(H\) changes from positive to negative, refine the root in \(U\).
3. At the root, require \(c_1,c_3,c_4>0\). Then \(P\) follows from (3) and \(\Omega\) from (1).
4. Compute the eigenvalues on both sides to confirm that the growth rate changes sign.

The signs belong at the root, not at the next grid point. From (9), \(c_3=pS-tQ\), where \(Q\) is large, so \(c_3\) turns negative once \(t\) exceeds \(pS/Q\). In the example this happens 0.012 fJ above onset, while the grid step is 0.099 fJ. Testing the grid point would reject a true crossing.

Two crossings inside one step would be missed, so the step must resolve the variation of \(H\). If a fold precedes the onset, a slow power ramp jumps at the fold, and the state it lands on must be examined separately. In the example \(P\) rises with \(U\) throughout the scan up to 40 fJ, so each power in that range has one steady state there. With more than four variables, the largest real part of the eigenvalues can replace \(H\), provided that the imaginary part is nonzero where it crosses zero. A single real eigenvalue crosses zero at a fold.

## Reading the onset

The scan gives \(c_1=25.216\), \(c_2=220.25\), \(c_3=0.10725\) and \(c_4=0.93678\). The balance in \(H\) can be checked by hand:

\[
c_1c_2c_3\approx596,\qquad c_3^2\approx0.01,\qquad c_1^2c_4\approx596 .
\]

The frequency is \(\Omega=\sqrt{0.10725/25.216}=0.0652\) ns⁻¹, or 10.38 MHz, a period of 96 ns. The eigenvalues are \(\pm0.0652\,i\) and \(-12.6\pm7.8\,i\) ns⁻¹. The instantaneous-field approximation puts the onset 0.09% higher in power and 1.3% higher in frequency.

At 0.98 and 1.02 of the onset power the growth rates are \(-0.00285\) and \(+0.00281\) ns⁻¹. Small disturbances followed in the full equations (2) gave the same rates to the digits shown, so the crossing is transverse.

The onset depends on where the laser sits. For offsets of 0, 5, 10 and 15 pm to the red, with all else fixed, the powers are 431, 319, 269 and 263 µW. The energies vary less, from 14.4 to 17.0 fJ. At zero offset the hot resonance is pulled farther from the laser, and (3) then asks for more power to store a similar energy. The trend does not continue to all red offsets: at 30 pm the steady curve reaches a fold before any oscillatory onset.

## Gentle start or jump

The eigenvalues do not tell whether the pulsation starts small. Write \(y\) for the deviation from the steady state at onset and expand (2) as \(\dot y=Jy+\tfrac12B(y,y)+\tfrac16K(y,y,y)+\dots\), with \(B\) and \(K\) the second and third derivatives. Let \(Jq=i\Omega q\), where \(q\) is now a vector, and let \(\ell J=i\Omega\ell\) with \(\ell q=1\). Seek

\[
y=zq+z^2u+\tfrac12|z|^2w+z^2\bar z\,v+\dots+\text{c.c.},\qquad \dot z=i\Omega z+Cz|z|^2 ,
\]

with \(w\) real. The terms in \(z^2\) give \(2i\Omega u=Ju+\tfrac12B(q,q)\), and those in \(|z|^2\) give \(0=Jw+B(q,\bar q)\). Both are solvable, because neither \(2i\Omega\) nor 0 is an eigenvalue. The terms in \(z^2\bar z\) give

\[
Cq+i\Omega v=Jv+B(q,w)+B(\bar q,u)+\tfrac12K(q,q,\bar q).
\]

Multiplying by \(\ell\) from the left removes \(v\):

\[
C=\ell\big[\tfrac12K(q,q,\bar q)-B(q,J^{-1}B(q,\bar q))+\tfrac12B(\bar q,(2i\Omega-J)^{-1}B(q,q))\big]. \tag{10}
\]

Near onset the growth rate \(\mu\) adds a term \(\mu z\), so \(d|z|^2/dt=2\mu|z|^2+2\,\mathrm{Re}\,C\,|z|^4\). If \(\mathrm{Re}\,C<0\), a stable small cycle with \(|z|^2=-\mu/\mathrm{Re}\,C\) exists above onset. If \(\mathrm{Re}\,C>0\), an unstable cycle exists below it, and the ring jumps to a state that this expansion does not describe.

With \(q\) scaled so that \(|z|\) is the amplitude of the energy oscillation in fJ, the example has \(\mathrm{Re}\,C=-3.749\times10^{-4}\) ns⁻¹ fJ⁻². At onset, \(\mu=0\) implies \(d(|z|^{-2})/dt=-2\,\mathrm{Re}\,C\). The drift found by integrating (2) there gives \(-3.750\times10^{-4}\). The start is gentle.

At 1% above onset the predicted swing \(2|z|\) is 3.88 fJ, and the integrated energy moves between 13.46 and 17.34 fJ, also 3.88 fJ. At 3% and 10% the integrated swings are 6.69 and 11.63 fJ. Square-root growth from the 1% value would give 6.7 and 12.3 fJ, so the leading order overestimates the last by about 6%. At 10% the period has lengthened to 101 ns.

When the power was then lowered to 0.99 of onset, a ripple of 0.007 fJ remained after several microseconds, as expected from the slow decay there. At 0.97 none was visible. This sweep shows no hysteresis.

## The model beside a real ring

The parameters are rough typical values for a silicon ring clad in oxide, with a loaded quality factor of \(5\times10^4\). Megahertz self-pulsation of silicon microrings under continuous drive of the order of a milliwatt is known from experiment. The computed onset power is about a quarter of a milliwatt, so the agreement is one of rough size only. One doubtful assumption is the single carrier lifetime. In real waveguides it depends on surfaces and on density, and it can lie well below 5 ns. Lowering it to 4 ns, with all else fixed, raises the onset power by 22%. At 2 ns the onset is at 1.1 mW, and at 1 ns none was found for stored energies up to 150 fJ. Heating matters as much. At the same laser offset, 5 ns lifetime and 100 ns thermal time, halving the thermal resistance moves the onset to 0.8 mW, and doubling it moves the onset to about 8 mW. If the thermal time doubles together with the resistance, the onset is at 3.9 mW. If 10% or 30% of the intrinsic loss is absorption instead of 20%, the onset is at 0.33 or 0.51 mW, and with \(\beta=0.6\) cm/GW it is at 0.36 mW. The threshold found here therefore belongs to this set of parameters, not to silicon rings in general.

Two other omissions were tested on the onset and move it less. Adding the Kerr shift raises it by 1.8%. Replacing linear carrier dispersion by the index drop \(8.8\times10^{-22}N+8.5\times10^{-18}N^{0.8}\) (\(N\) in cm⁻³) raises it by 0.8%, but the slope of that law at the onset density, \(5.8\times10^{-21}\) cm³, is close to the chosen \(\sigma\). The onset is not insensitive to carrier dispersion: lowering \(\sigma\) by 10% raises it by 13%, raising \(\sigma\) by 10% lowers it by 8%, and the weaker law \(5.4\times10^{-22}N^{1.011}+1.53\times10^{-18}N^{0.838}\) raises it by 50%. Auger recombination is slower than the assumed recombination by a factor of order \(10^7\). Backscattering at a rate \(\kappa_b\) into the counter-propagating mode changes the steady field by a relative amount of about \(\kappa_b^2/(\Delta^2+\Gamma^2/4)\), which is 1.8% for an assumed splitting of 5 pm; the resulting shift of the onset was not computed. A splitting comparable to the linewidth would need a second optical amplitude. Heat flow with several time constants would need further temperature variables. The remaining values are in the numerical output.

## Computed values

```
core volume 6.220 um^3; cold loss rate 24.305 /ns
coupling rate 12.153 /ns; linear absorption 2.431 /ns
cold detuning d0 7.840 rad/ns
k_N 17.361 rad/ns per 1e16 cm^-3; k_T 52.083 rad/ns/K
b 6.5527e-03 /(ns fJ); f 1.0350 /ns per 1e16 cm^-3
g 4.1099e-04 1e16 cm^-3/(ns fJ^2); h 9.8627e-05 K/fJ
ONSET power 269.45 uW = 0.2694 mW
onset energy 15.334 fJ
c3 turns negative 0.0120 fJ above onset; grid step 0.0990 fJ
onset intensity 17.60 MW/cm^2
onset pair density 0.4832 x 1e16 cm^-3
onset temperature rise 0.4584 K
carrier shift 8.389, heat shift -23.876 rad/ns
hot detuning -7.646 rad/ns; loss 24.906 /ns
quarter of loss rate 6.226 /ns
c1..c4 (ns^-1..ns^-4): 25.216 220.25 0.10725 0.93678
onset eigenvalue -12.608124 -7.828035i /ns
onset eigenvalue -12.608124 +7.828035i /ns
onset eigenvalue -0.000000 -0.065218i /ns
onset eigenvalue -0.000000 +0.065218i /ns
onset frequency 10.380 MHz; period 96.34 ns
P/P_on 0.98: growth eigen -0.002854, simulated -0.002854 /ns
P/P_on 1.02: growth eigen +0.002805, simulated +0.002805 /ns
reduced matrix NN +0.02731, TT -0.02756 /ns
fast-field onset 269.69 uW, 10.513 MHz
offset 0 pm: 431.4 uW, 14.37 fJ, 10.40 MHz
offset 5 pm: 318.7 uW, 14.45 fJ, 10.42 MHz
offset 10 pm: 269.4 uW, 15.33 fJ, 10.38 MHz
offset 15 pm: 262.5 uW, 17.04 fJ, 10.36 MHz
Re C -3.7492e-04, Im C -1.5198e-04 /(ns fJ^2)
Re C from simulated drift -3.7503e-04 /(ns fJ^2)
normal-form cycle at P/P_on 1.01: swing 3.877 fJ p-p
sweep P/P_on 1.10: energy 10.147 to 21.780 fJ
sweep P/P_on 1.03: energy 12.186 to 18.875 fJ
sweep P/P_on 1.01: energy 13.456 to 17.339 fJ
sweep P/P_on 0.99: energy 15.260 to 15.267 fJ
sweep P/P_on 0.97: energy 15.121 to 15.121 fJ
pulsation at P/P_on 1.10: period 100.95 ns, 9.906 MHz
heat shares: linear 80.2, TPA 3.3, FCA 16.5 %
Kerr shift added: onset 274.30 uW (+1.80 %)
hole power law 0.8: onset 271.56 uW (+0.78 %)
carrier lifetime 4 ns: onset 328.06 uW (+21.75 %)
thermal time 200 ns: onset 257.38 uW (-4.48 %)
Auger rate x lifetime 4.7e-08 (C = 4e-31 cm^6/s)
backscatter, 5 pm splitting: relative field change 0.0180
```
